# Why Grating Diffraction Orders Lie on a Circle in Grazing X-ray Scattering: verification in Python

```python
"""
Result under test: an X-ray beam parallel to perfect grating lines, at grazing
angle alpha, is diffracted into orders with
    kx = k cos(alpha),  ky = n G,  ky^2 + kz^2 = (k sin(alpha))^2.
x: along the lines, y: across them, z: surface normal, G = 2 pi / pitch,
k: vacuum wavenumber, phi: azimuthal angle between beam and lines.
The law is tested against a multiple-scattering solution for a finite array of
point scatterers (scalar waves, lengths in wavelengths), whose bright exit
directions are found by a search over the full hemisphere.
"""
import numpy as np
from scipy import constants as const
from scipy.ndimage import maximum_filter, gaussian_filter1d

K = 2 * np.pi                 # wavenumber when the wavelength is 1
PITCH = 4.6                   # array pitch in wavelengths
N_LINES = 7
ALPHA = np.radians(30.0)      # large angle, so that a small array resolves it


def solve_array(spacing, n_along, phi):
    """Self-consistent source strengths on lines made of point scatterers."""
    x = (np.arange(n_along) - (n_along - 1) / 2) * spacing
    y = (np.arange(N_LINES) - (N_LINES - 1) / 2) * PITCH
    px, py = [a.ravel() for a in np.meshgrid(x, y, indexing="ij")]
    dist = np.hypot(px[:, None] - px[None, :], py[:, None] - py[None, :])
    np.fill_diagonal(dist, 1.0)
    green = np.exp(1j * K * dist) / dist
    np.fill_diagonal(green, 0.0)
    length = 0.3
    strength = -length / (1 + 1j * K * length)   # energy-conserving scatterer
    incident = np.exp(1j * K * np.cos(ALPHA)
                      * (np.cos(phi) * px + np.sin(phi) * py))
    field = np.linalg.solve(np.eye(px.size) - strength * green, incident)
    change = np.sqrt(np.mean(abs(field - incident) ** 2))
    return x, y, field.reshape(n_along, N_LINES), change


def intensity(x, y, sources, u, v):
    """Far-field intensity for exit direction cosines u (along x), v (along y)."""
    ex = np.exp(-1j * K * np.outer(u, x))
    ey = np.exp(-1j * K * np.outer(y, v))
    return abs(ex @ sources @ ey) ** 2


def bright_directions(x, y, sources):
    u = np.linspace(-1, 1, 2001)
    v = np.linspace(-1, 1, 501)
    inten = intensity(x, y, sources, u, v)
    inten[u[:, None] ** 2 + v[None, :] ** 2 >= 1] = 0.0
    inten /= inten.max()
    peak = (inten == maximum_filter(inten, size=(21, 7))) & (inten > 0.3)
    iu, iv = np.nonzero(peak)
    return u[iu], v[iv]


g = 1 / PITCH                                  # G / k for the array
tol_u = 0.25 / (80 * 0.45)                     # quarter of the length blur
tol_v = 0.25 / (N_LINES * PITCH)               # quarter of the width blur

# Aligned uniform lines: dot spacing below half a wavelength acts as uniform.
x, y, src, field_change = solve_array(0.45, 80, 0.0)
u, v = bright_directions(x, y, src)
w = np.sqrt(1 - u**2 - v**2)
orders = np.rint(v / g).astype(int)
n_max = int(np.sin(ALPHA) / g)
assert field_change > 0.05                     # multiple scattering is present
assert set(orders) == set(range(-n_max, n_max + 1))
assert np.all(abs(v - orders * g) < tol_v)
assert np.all(abs(u - np.cos(ALPHA)) < tol_u)
found_radius = np.hypot(v, w)
radius_error = np.max(abs(found_radius - np.sin(ALPHA)))
assert radius_error < 1.2 * tol_u / np.tan(ALPHA)
screen_radius = np.hypot(v / u, w / u)         # on a plane normal to the lines
assert np.all(abs(screen_radius - np.tan(ALPHA)) < 0.03)
n_aligned = len(set(orders))

# Rotated lines: shifted, asymmetric orders on a larger circle.
phi_test = np.radians(12.0)
x, y, src, _ = solve_array(0.45, 80, phi_test)
u, v = bright_directions(x, y, src)
shift = np.cos(ALPHA) * np.sin(phi_test)
rot_radius = np.sqrt(1 - (np.cos(ALPHA) * np.cos(phi_test)) ** 2)
rot_orders = np.rint((v - shift) / g).astype(int)
expected = {n for n in range(-9, 10) if abs(shift + n * g) < rot_radius}
assert set(rot_orders) == expected
assert np.all(abs(v - shift - rot_orders * g) < tol_v)
rot_found = np.sqrt(1 - u**2)
assert np.all(abs(rot_found - rot_radius) < 1.2 * tol_u / np.tan(ALPHA))

# Lines broken into dots 0.9 wavelengths apart: a second circle must appear.
dot_period = 0.9
x, y, src, _ = solve_array(dot_period, 40, 0.0)
u, v = bright_directions(x, y, src)
m = np.rint((u - np.cos(ALPHA)) * dot_period).astype(int)
n = np.rint(v / g).astype(int)
assert np.all(abs(u - np.cos(ALPHA) - m / dot_period) < tol_u)
expected = {(a, b) for a in range(-3, 4) for b in range(-9, 10)
            if (np.cos(ALPHA) + a / dot_period) ** 2 + (b * g) ** 2 < 1}
assert set(zip(m, n)) == expected
assert set(m) == {0, -1}
second_radius = np.mean(np.sqrt(1 - u[m == -1] ** 2))

# Doubling the line length halves the blur of kx.
blur = []
fine = np.arange(0.80, 0.93, 1e-4)
for count in (80, 160):
    x, y, src, _ = solve_array(0.45, count, 0.0)
    profile = intensity(x, y, src, fine, np.array([0.0]))[:, 0]
    blur.append(np.sum(profile > profile.max() / 2) * 1e-4)
assert abs(blur[1] / blur[0] - 0.5) < 0.06

# ---------------- worked example: nm, keV, degrees, mm ----------------
energy_kev, alpha_deg, pitch_nm, distance_mm = 8.0, 0.5, 100.0, 2000.0
k = energy_kev * 1e3 * const.e / (const.hbar * const.c) * 1e-9
alpha = np.radians(alpha_deg)
G = 2 * np.pi / pitch_nm
kx = k * np.cos(alpha)
R = k * np.sin(alpha)
top = int(R / G)
ns = np.arange(0, top + 1)
ky = ns * G
kz = np.sqrt(R**2 - ky**2)
exit_deg = np.degrees(np.arcsin(kz / k))
side_deg = np.degrees(np.arctan2(ky, kx))
y_mm, z_mm = distance_mm * ky / kx, distance_mm * kz / kx
decay_nm = 1 / np.sqrt(((top + 1) * G) ** 2 - R**2)

# Detector normal to the beam, at distance_mm along it, instead of normal to
# the lines, at distance_mm along them. Positions are measured from the
# direct-beam spot on each detector.
t = distance_mm / ((kx * np.cos(alpha) - kz * np.sin(alpha)) / k)
y_beam = t * ky / k
h_beam = t * (kx * np.sin(alpha) + kz * np.cos(alpha)) / k
h_lines = z_mm + distance_mm * np.tan(alpha)
tilt_um = 1e3 * np.max(np.hypot(y_beam - y_mm, h_beam - h_lines))

# Azimuthal error, divergence, bandwidth, finite length.
phi_deg, div_deg, band, length_mm = 0.02, 0.005, 1.4e-4, 5.0
phi = np.radians(phi_deg)
ky_shift = k * np.cos(alpha) * np.sin(phi)
R_phi = k * np.sqrt(1 - (np.cos(alpha) * np.cos(phi)) ** 2)
kz_plus = np.sqrt(R_phi**2 - (ky_shift + top * G) ** 2)
kz_minus = np.sqrt(R_phi**2 - (ky_shift - top * G) ** 2)
dR_div = k * np.sin(alpha + np.radians(div_deg)) - R
dR_band = R * band
dkx = 2 * np.pi / (length_mm * 1e6)
dR_len = np.sqrt(k**2 - (kx - dkx) ** 2) - R

# Random line displacement: surviving sharp intensity on the circle, in
# single scattering.
sigma_nm, corr_nm = 1.5, 20.0
rng = np.random.default_rng(7)
wave = gaussian_filter1d(rng.standard_normal(2**18), corr_nm / 2, mode="wrap")
wave = (wave - wave.mean()) * sigma_nm / wave.std()      # 1 nm steps along x
spectrum = abs(np.fft.fft(np.exp(-1j * ky[-1] * wave)) / wave.size) ** 2
sharp_sim = spectrum[0]
sharp_law = np.exp(-(ky[-1] * sigma_nm) ** 2)
assert np.argmax(spectrum) == 0
assert abs(sharp_sim - sharp_law) < 0.03                 # sampling noise
R_diffuse = np.sqrt(k**2 - (kx - 1 / corr_nm) ** 2)

print("TEST ARRAY (wavelength 1, grazing angle 30 deg, pitch 4.6)")
print(f"rms field change by multiple scattering: {100*field_change:.1f} %")
print(f"aligned: bright orders found: {n_aligned}")
print(f"aligned: predicted radius / k: {np.sin(ALPHA):.4f}")
print(f"aligned: mean found radius / k: {found_radius.mean():.4f}")
print(f"aligned: largest radius error / k: {radius_error:.4f}")
print(f"rotated 12 deg: predicted radius / k: {rot_radius:.4f}")
print(f"rotated 12 deg: mean found radius / k: {rot_found.mean():.4f}")
print(f"rotated 12 deg: orders from {min(rot_orders)} to {max(rot_orders)}")
print(f"dotted lines: second circle, found radius / k: {second_radius:.4f}")
print("dotted lines: second circle, predicted radius / k: "
      f"{np.sqrt(1-(np.cos(ALPHA)-1/dot_period)**2):.4f}")
print(f"kx blur / k, line length 36 and 72: {blur[0]:.4f}, {blur[1]:.4f}")
print("WORKED EXAMPLE")
print(f"photon energy: {energy_kev:.1f} keV")
print(f"grazing angle: {alpha_deg:.2f} deg")
print(f"pitch: {pitch_nm:.0f} nm")
print(f"detector distance: {distance_mm:.0f} mm")
print(f"wavelength: {2*np.pi/k:.5f} nm")
print(f"k: {k:.4f} 1/nm")
print(f"kx = k cos(alpha): {kx:.4f} 1/nm")
print(f"circle radius k sin(alpha): {R:.5f} 1/nm")
print(f"circle radius on detector: {distance_mm*np.tan(alpha):.3f} mm")
print(f"G: {G:.5f} 1/nm")
print(f"R/G: {R/G:.3f}; propagating orders: {2*top+1}")
print("n, ky (1/nm), kz (1/nm), exit angle (deg), side angle (deg), y, z (mm)")
for i in ns:
    print(f"{i}  {ky[i]:.5f}  {kz[i]:.5f}  {exit_deg[i]:.4f}  "
          f"{side_deg[i]:.4f}  {y_mm[i]:.3f}  {z_mm[i]:.3f}")
print(f"decay length of field of order {top+1}: {decay_nm:.2f} nm")
print("NEGLECTED EFFECTS")
print(f"azimuthal error: {phi_deg:.3f} deg; ky shift: {ky_shift:.5f} 1/nm")
print(f"radius with azimuthal error: {R_phi:.5f} 1/nm")
print(f"kz of orders +{top}, -{top} with it: {kz_plus:.5f}, {kz_minus:.5f} 1/nm")
print(f"angle change {div_deg:.3f} deg: radius change {100*dR_div/R:.3f} %")
print(f"bandwidth {band:.1e}: change of k sin(alpha) {100*dR_band/R:.3f} %")
print(f"line length {length_mm:.0f} mm: kx blur {dkx:.2e} 1/nm")
print(f"line length {length_mm:.0f} mm: far-field radius blur {100*dR_len/R:.3f} %")
print(f"single scattering, roughness rms {sigma_nm:.1f} nm, correlation length {corr_nm:.0f} nm")
print(f"sharp intensity left in order {top}, formula: {sharp_law:.4f}")
print(f"sharp intensity left in order {top}, wavy line: {sharp_sim:.4f}")
print(f"radius for kx lowered by 1/correlation length: {R_diffuse:.3f} 1/nm")
print(f"beam-normal detector: largest spot shift {tilt_um:.2f} um")
print("OK")
```

Running it gives:

```
TEST ARRAY (wavelength 1, grazing angle 30 deg, pitch 4.6)
rms field change by multiple scattering: 18.6 %
aligned: bright orders found: 5
aligned: predicted radius / k: 0.5000
aligned: mean found radius / k: 0.5018
aligned: largest radius error / k: 0.0018
rotated 12 deg: predicted radius / k: 0.5314
rotated 12 deg: mean found radius / k: 0.5316
rotated 12 deg: orders from -3 to 1
dotted lines: second circle, found radius / k: 0.9693
dotted lines: second circle, predicted radius / k: 0.9695
kx blur / k, line length 36 and 72: 0.0249, 0.0124
WORKED EXAMPLE
photon energy: 8.0 keV
grazing angle: 0.50 deg
pitch: 100 nm
detector distance: 2000 mm
wavelength: 0.15498 nm
k: 40.5418 1/nm
kx = k cos(alpha): 40.5403 1/nm
circle radius k sin(alpha): 0.35379 1/nm
circle radius on detector: 17.454 mm
G: 0.06283 1/nm
R/G: 5.631; propagating orders: 11
n, ky (1/nm), kz (1/nm), exit angle (deg), side angle (deg), y, z (mm)
0  0.00000  0.35379  0.5000  0.0000  0.000  17.454
1  0.06283  0.34817  0.4921  0.0888  3.100  17.176
2  0.12566  0.33072  0.4674  0.1776  6.199  16.316
3  0.18850  0.29939  0.4231  0.2664  9.299  14.770
4  0.25133  0.24900  0.3519  0.3552  12.399  12.284
5  0.31416  0.16270  0.2299  0.4440  15.499  8.027
decay length of field of order 6: 7.68 nm
NEGLECTED EFFECTS
azimuthal error: 0.020 deg; ky shift: 0.01415 1/nm
radius with azimuthal error: 0.35407 1/nm
kz of orders +5, -5 with it: 0.13259, 0.18805 1/nm
angle change 0.005 deg: radius change 1.000 %
bandwidth 1.4e-04: change of k sin(alpha) 0.014 %
line length 5 mm: kx blur 1.26e-06 1/nm
line length 5 mm: far-field radius blur 0.041 %
single scattering, roughness rms 1.5 nm, correlation length 20 nm
sharp intensity left in order 5, formula: 0.8009
sharp intensity left in order 5, wavy line: 0.8008
radius for kx lowered by 1/correlation length: 2.044 1/nm
beam-normal detector: largest spot shift 2.66 um
OK
```
